\section*{Why a heavy internal fermion enhances the lepton's anomalous magnetic moment}

\section{The situation}

A muon can turn for a short time into a heavy fermion $F$ and a scalar $S$. If the photon is absorbed during that time, the loop changes the muon's magnetic moment. One expects new particles of mass $M$ to contribute to $a=(g-2)/2$ at relative order $m^2/M^2$, where $m$ is the muon mass. Some loops give $m/M$ instead, larger by $M/m$, which is about $10^4$ for $M=1000$ GeV. Where does this factor come from, and what else does its source do to the muon?

A magnetic moment operator $\bar\psi\sigma^{\mu\nu}\psi F_{\mu\nu}$ joins left- and right-handed components, as a mass term does. Something in the diagram must therefore flip chirality: either the light external mass or the heavy internal one. In the second case, removing the photon leaves a diagram that contributes to the muon mass.

Units are $\hbar=c=1$. The lepton $\psi$ has charge $Q$, the fermion $F$ has mass $M$ and charge $Q_F$, and the complex scalar $S$ has mass $M_S$ and charge $Q_S=Q-Q_F$. The interaction is
\begin{equation}
\mathcal L=\bar\psi\,\Gamma F S+\text{h.c.},\qquad \Gamma=c_RP_R+c_LP_L .
\end{equation}
The conjugate vertex carries $\bar\Gamma=c_R^*P_L+c_L^*P_R$. I work at one loop, at $q^2\to0$, and with $m<M+M_S$, so that $\psi$ cannot decay into $F$ and $S$.

\section{Separating the chiralities}

The matrices between $\Gamma$ and $\bar\Gamma$ are either odd or even in number. Moving $\Gamma$ through an odd number exchanges $P_L$ and $P_R$; an even number leaves them alone. Hence
\begin{align}
\Gamma\gamma^\alpha\bar\Gamma&=\gamma^\alpha\left(|c_R|^2P_L+|c_L|^2P_R\right)\to s\,\gamma^\alpha,
& s&=\tfrac12(|c_L|^2+|c_R|^2),\\
\Gamma M\bar\Gamma&=M\left(c_Rc_L^*P_R+c_Lc_R^*P_L\right)\to \rho M,
& \rho&=\mathrm{Re}(c_Rc_L^*).
\end{align}
The arrows drop $\gamma_5$ terms. In the first line these give axial form factors; in the second, a $\gamma_5$ mass, assumed to be removed by renormalization, and an electric dipole moment. The conserving part survives with one chiral coupling; the flipping part needs both. Since $(|c_L|-|c_R|)^2\ge0$, $|\rho|\le s$.

\section{The radiative mass}

Let $F$ carry momentum $k$ and let $x$ be its Feynman weight. The denominator becomes $(l^2-\Delta)^2$ with $k=l+(1-x)p$ and
\begin{equation}
\Delta=xM^2+(1-x)M_S^2-x(1-x)p^2 .
\end{equation}
Two vertices and two propagators give $i^4=1$, so $-i\Sigma=\int\! d^4k\,(2\pi)^{-4}\,\Gamma(\slashed k+M)\bar\Gamma/(\ldots)$. The basic integral is $\int d^4l\,(2\pi)^{-4}(l^2-\Delta)^{-2}=(i/16\pi^2)(C-\ln\Delta)$, where $C$ contains the divergence and the scale of the logarithm. Multiplying by $i$,
\begin{align}
\Sigma&=\slashed p\,\Sigma_V+\Sigma_M,\\
\Sigma_M&=\frac{\rho M}{16\pi^2}\int_0^1\!dx\,(\ln\Delta-C),\qquad
\Sigma_V=\frac{s}{16\pi^2}\int_0^1\!dx\,(1-x)(\ln\Delta-C).
\end{align}
The mass shift is $m\Sigma_V+\Sigma_M$ at $p^2=m^2$. The conserving part is proportional to $m$ and cannot create a mass from nothing. The flipping part is proportional to $M$. With one scalar it diverges, so it is not yet a prediction.

\section{The photon on the fermion}

Let $p,p'$ be the lepton momenta, $q=p'-p$ and $P=p+p'$. Give $F$ momentum $k-q/2$ before and $k+q/2$ after absorption; the scalar has $P/2-k$. The two $F$ propagators have total weight $x$, and $k=l+(1-x)P/2$ plus a term in $q$ that is odd under exchange of their weights and cancels at first order. Terms quadratic in $l$ multiply $\gamma^\mu$ and affect only the charge.

Write the vertex as $-ieQ\Lambda^\mu$, with $\Lambda^\mu=F_1\gamma^\mu+F_2\,i\sigma^{\mu\nu}q_\nu/2m$ and $a=F_2(0)$. Two vertices and three propagators give $i^5=i$. The Feynman formula gives a factor 2, integration over the division of $x$ between the two $F$ propagators gives $x$, and $\int d^4l\,(2\pi)^{-4}(l^2-\Delta)^{-3}=-i/(32\pi^2\Delta)$. With $N^\mu$ the numerator,
\begin{equation}
Q\Lambda^\mu\supset \frac{Q_F}{16\pi^2}\int_0^1\!dx\,\frac{x\,N^\mu}{\Delta},
\end{equation}
where now $p^2=m^2$ in $\Delta$.

\textbf{Flipping part.} One propagator supplies $M$, the other a momentum:
\begin{align}
N^\mu_{\rm flip}&=\rho M\left[(\slashed k+\tfrac12\slashed q)\gamma^\mu+\gamma^\mu(\slashed k-\tfrac12\slashed q)\right]\nonumber\\
&=\rho M\left[(1-x)P^\mu+\tfrac12[\slashed q,\gamma^\mu]\right].
\end{align}
Here $\tfrac12[\slashed q,\gamma^\mu]=i\sigma^{\mu\nu}q_\nu$, and the Gordon identity replaces $P^\mu$ by $2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu$. The coefficient of $i\sigma^{\mu\nu}q_\nu$ is $\rho M[1-(1-x)]=\rho Mx$.

\textbf{Conserving part.} If both propagators supply $M$, the result is $sM^2\gamma^\mu$, which affects only the charge and is omitted. Otherwise both supply momenta. With $z=1-x$ and terms of order $q^2$ dropped,
\begin{equation}
\frac{N^\mu_{\rm cons}}{s}=\frac{z^2}{4}\slashed P\gamma^\mu\slashed P+\frac z4\left(\slashed q\gamma^\mu\slashed P-\slashed P\gamma^\mu\slashed q\right).
\end{equation}
Since $P=2p+q=2p'-q$, $\slashed P$ acts as $2m+\slashed q$ on the right spinor and as $2m-\slashed q$ on the left one. The first product becomes $4m^2\gamma^\mu-4m\,i\sigma^{\mu\nu}q_\nu$, and the bracket becomes $4m\,i\sigma^{\mu\nu}q_\nu$. The dipole coefficient is $sm(z-z^2)=sm\,x(1-x)$. Its factor $m$ came from the external Dirac equation: this is the light chirality flip.

\section{The photon on the scalar}

Now $F$ carries $k$ throughout, the scalars carry $P/2-k\mp q/2$, and the scalar current is $(P-2k)^\mu$. The two scalar propagators have total weight $1-x$, which replaces the factor $x$ of the measure. After the shift, $(P-2k)^\mu\to xP^\mu$, apart from a term in $l$ that again contributes only to $\gamma^\mu$. Between the spinors $\slashed P=2m$, so $\slashed k\to(1-x)m$. Therefore
\begin{equation}
N^\mu=xP^\mu\left[\rho M+s(1-x)m\right]\to-x\left[\rho M+s(1-x)m\right]i\sigma^{\mu\nu}q_\nu .
\end{equation}
The minus sign comes from the Gordon identity.

Multiplying dipole coefficients by $2m/Q$ and adding both attachments gives
\begin{align}
a_{\rm flip}&=\frac{\rho mM}{8\pi^2}\int_0^1\!dx\,
\frac{(Q_F/Q)x^2-(Q_S/Q)x(1-x)}{\Delta},\label{flip}\\
a_{\rm cons}&=\frac{s m^2}{8\pi^2}\int_0^1\!dx\,
\frac{(Q_F/Q)x^2(1-x)-(Q_S/Q)x(1-x)^2}{\Delta}.\label{cons}
\end{align}
One factor $m$ in each line comes only from measuring the moment in units of $e/2m$. The remaining factor is the mass that flips chirality: $M$ or $m$. This is the enhancement, multiplied by $\rho/s$ and a ratio of loop integrals.

\section{Weighing the two parts}

For $m\to0$ set $r=M^2/M_S^2$, so $\Delta=M_S^2(1+cx)$ with $c=r-1$. Then
\begin{equation}
a_{\rm flip}\simeq\frac{\rho mM}{8\pi^2M_S^2}\left[\frac{Q_F}{Q}f_F-\frac{Q_S}{Q}f_S\right].
\end{equation}
Division gives $x^2/(1+cx)=x/c-1/c^2+1/[c^2(1+cx)]$, and $f_F+f_S=\int_0^1 dx\,x/(1+cx)=1/c-\ln r/c^2$. Thus
\begin{equation}
f_F=\frac{r^2-4r+3+2\ln r}{2(r-1)^3},\qquad
f_S=\frac{r^2-1-2r\ln r}{2(r-1)^3}.
\end{equation}

\textbf{Very heavy fermion.} For $M\gg M_S$, $\Delta\simeq xM^2$. If $F$ carries all the charge, the flipping and conserving integrals are $1/(2M^2)$ and $1/(6M^2)$, so
\begin{equation}
a_{\rm flip}\simeq\frac{\rho}{16\pi^2}\frac mM,\qquad
\frac{a_{\rm flip}}{a_{\rm cons}}\simeq3\,\frac{\rho}{s}\frac Mm .
\end{equation}
If $S$ carries it, the integrals are $-1/(2M^2)$ and $-1/(3M^2)$, and 3 becomes $3/2$. The ratio grows with $M$, but the moment falls as $1/M$: enhancement is a statement about the ratio at fixed couplings. For the real muon $\rho$ cannot be held fixed as $M$ grows. The left-handed muon belongs to a weak doublet and the right-handed one is a singlet, so joining them needs the Higgs vacuum value $v$. Either $M$ itself comes from $v$ and cannot be made arbitrarily large, or $\rho$ contains a mixing of order $v/M$ and the moment falls as $mv/M^2$ or faster.

\textbf{Very heavy scalar.} For $m\ll M\ll M_S$, $f_F\simeq\ln(M_S^2/M^2)-3/2$ and $f_S\simeq1/2$. The flipping moment is then of order $mM/M_S^2$, with a logarithm when $F$ is charged.

\textbf{A cancellation.} At $M=M_S$, $f_F=1/3$ and $f_S=1/6$. For $Q_F=Q/3$ the bracket vanishes, while the conserving integral is $(1/3-2/3)/(12M^2)=-1/(36M^2)$. Expanding $1/\Delta$ one order further in $m^2/M^2$, the flipping integral is
\begin{equation}
\frac{m^2}{M^4}\left(\frac13\cdot\frac1{20}-\frac23\cdot\frac1{30}\right)=-\frac{m^2}{180M^4}.
\end{equation}
For $\rho=s$ the ratio $a_{\rm flip}/a_{\rm cons}$ is then $m/(5M)$, or $2\times10^{-4}$ at $M/m=1000$. Here the heavy flip loses to the light one.

\section{The link to the mass}

From the definition of $\Delta$,
\begin{equation}
\frac{\partial\ln\Delta}{\partial p^2}=-\frac{x(1-x)}{\Delta},\qquad
\frac{\partial\ln\Delta}{\partial M^2}=\frac x\Delta .
\end{equation}
With $Q_S=Q-Q_F$, the numerator in (\ref{flip}) is
\begin{equation}
\frac{Q_F}{Q}x^2-\left(1-\frac{Q_F}{Q}\right)x(1-x)=-x(1-x)+\frac{Q_F}{Q}x ,
\end{equation}
and the numerator in (\ref{cons}) is this times $1-x$. Hence, at one loop and for any $m$ below threshold,
\begin{equation}
a=2m\left[\frac{\partial}{\partial p^2}+\frac{Q_F}{Q}\frac{\partial}{\partial M^2}\right]
\left(m\Sigma_V+\Sigma_M\right)\Big|_{p^2=m^2},
\label{link}
\end{equation}
where the derivatives act on $\Delta$ and the prefactors $m$ and $M$ are held fixed. The divergent constants drop out. The moment measures how the self-energy responds to momentum and to the heavy mass. The program integrates the vertex directly over loop momentum, without Feynman parameters, taking the difference between $M_S=0.8M$ and $M_S=2M$ at $m=0.3M$. For $Q_F=Q$ and for $Q_F=0$ this difference agrees with the same difference of (\ref{flip}), (\ref{cons}) and (\ref{link}).

\section{A finite mass}

To compare with a finite mass, let $\psi_R$ and a scalar $S_b$ be odd under a sign symmetry, and let $\psi_L$, $F$ and $S_a$ be even. A bare lepton mass is forbidden. For $Q_F=Q$ a mass mixing $\bar\psi_LF_R$ is excluded by the phase symmetry under which $F$ and the scalars rotate oppositely. The allowed couplings of the form $\bar\psi\,\Gamma FS$, taken real and equal, are $g\bar\psi P_RFS_a+g\bar\psi P_LFS_b$. A scalar mass term mixing $S_a$ and $S_b$ breaks the symmetry softly:
\begin{equation}
S_a=\cos\theta\,S_1+\sin\theta\,S_2,\qquad S_b=-\sin\theta\,S_1+\cos\theta\,S_2 .
\end{equation}
Reading off the couplings, $\rho_2=-\rho_1=g^2\sin\theta\cos\theta$. The constants $C$ cancel in the sum:
\begin{equation}
\delta m=\frac{\rho_2M}{16\pi^2}\int_0^1\!dx\,\ln\frac{\Delta_2}{\Delta_1}.
\end{equation}
Without a bare mass, the term $m\Sigma_V$ is of higher order in $g^2$ than $\Sigma_M$, so $m=\delta m$ at leading order. Dividing the summed $a_{\rm flip}$ by $m\,\delta m$ removes $\rho_2$ and the loop factor:
\begin{equation}
a_{\rm flip}=\kappa\frac{m\,\delta m}{M^2},\quad
\kappa=2M^2\frac{\int_0^1 dx\left[\frac{Q_F}{Q}x^2-\frac{Q_S}{Q}x(1-x)\right]\left(\frac1{\Delta_2}-\frac1{\Delta_1}\right)}{\int_0^1 dx\,\ln(\Delta_2/\Delta_1)} .
\end{equation}
Because $\Delta$ increases with $M_S$, the differences of $1/\Delta$ and $\ln\Delta$ have opposite signs. So $\kappa<0$ if $F$ carries all the charge and $\kappa>0$ if $S$ does. For nearly equal heavy masses and $m\to0$, both differences are proportional to $1-x$, and
\begin{equation}
\kappa\to\mp\,2\,\frac{1/12}{1/2}=\mp\frac13 .
\end{equation}

If the whole mass is radiative, $a_{\rm flip}=\kappa m^2/M^2$. The condition $\delta m=m$ makes $\rho_2/16\pi^2$ equal to $m/M$ divided by the logarithmic integral. The small coupling and loop factor thus offsets the enhancement $M/m$: at fixed ratios of the heavy masses, the moment scales as $m^2/M^2$, with neither factor in front. At fixed $\theta$ and fixed ratios of the heavy masses, $a_{\rm flip}/a_{\rm cons}$ does not depend on $g$ and keeps its factor $M/m$. It is also proportional to $\sin2\theta$, since $s=g^2/2$ for each scalar. The condition $\delta m=m$ fixes only $g^2\sin\theta\cos\theta$; meeting it with a larger $g$ and a smaller $\theta$ leaves $a_{\rm flip}$ unchanged while $a_{\rm cons}$ grows as $g^2$. Should $\delta m$ come out negative, $\psi\to\gamma_5\psi$ makes it positive and reverses $\rho_2$ too, so the result stands. More generally, $|\delta m|\le m$ implies $|a_{\rm flip}|\le|\kappa|m^2/M^2$. A larger value needs a bare mass of opposite sign to $\delta m$, so that the two largely or partly cancel in the sum $m$.

\section{Reading the numbers}

Take the muon mass, $m=0.10566$ GeV, with round model values $M=1000$ GeV, $M_1=800$ GeV, $M_2=1200$ GeV, $g=0.2$ and $\theta=\pi/4$. Then $\rho_2=0.02$, the logarithmic integral is $0.400$, and
\begin{equation}
\delta m=\frac{0.02\times1000}{16\pi^2}\times0.400\ \text{GeV}=0.0507\ \text{GeV},
\end{equation}
or 48\% of the muon mass. The rest must be a bare mass, a further soft breaking of the symmetry.

For a charged $F$ the two scalars give flipping parts $-9.87\times10^{-9}$ and $+8.08\times10^{-9}$, with sum $-1.78\times10^{-9}$. The conserving parts add to $4.8\times10^{-13}$. Each scalar alone has a ratio near $4M/m$ in size, as expected from the equal-mass integrals $1/3$ and $1/12$. The ratio of the sums is smaller, about $-3700$ against $M/m=9464$, because the flipping parts cancel to about a fifth of either one while the conserving parts add. With $\kappa=-0.333$ the mass relation gives the same moment:
\begin{equation}
a_{\rm flip}=-0.333\times\frac{0.10566\times0.0507}{1000^2}=-1.78\times10^{-9}.
\end{equation}
For a charged $S$, $\kappa=0.339$ and $a_{\rm flip}=+1.81\times10^{-9}$.

Since $\delta m\propto g^2$, the whole mass is radiative at $g=0.289$. The flipping moments are then $-3.7\times10^{-9}$ and $+3.8\times10^{-9}$ for charged $F$ and charged $S$. At $g=1$ they grow to $-4.5\times10^{-8}$ and $+4.5\times10^{-8}$, but $\delta m=1.27$ GeV is twelve times the muon mass, and a bare mass of $-1.16$ GeV must cancel most of it. These are one-loop contributions of the model's new particles, not the muon's full anomalous moment. The model also ignores the weak interaction. For the real muon the mixing of $S_a$ and $S_b$ must break electroweak symmetry, so the mixing mass squared, here $(M_2^2-M_1^2)\sin\theta\cos\theta=4\times10^5$ GeV$^2$, has the form $Av$. With $v=174$ GeV this requires $A\approx2.3$ TeV. If all heavy masses are raised at fixed $g$ with $A\propto M$, $a_{\rm flip}$ falls as $1/M^2$ and its ratio to $a_{\rm cons}$ approaches a constant instead of growing.

\section*{Computed results}
\begin{verbatim}
DIRECT LOOP TEST, masses in units of M_F
m=0.3, M_S=0.8, subtraction M_S=2.0
c_L=(0.7+0.4j), c_R=(1.1-0.2j)
photon on F: flip direct 4.2699896e-04
  flip formula 4.2699896e-04
  cons direct 6.3815712e-05, formula 6.3815714e-05
  total direct 4.9081467e-04, from self-energy 4.9081468e-04
photon on S: flip direct -3.5901535e-04
  flip formula -3.5901535e-04
  cons direct -8.4473236e-05, formula -8.4473236e-05
  total direct -4.4348859e-04, from self-energy -4.4348859e-04
mass shift/M_F: direct -5.8899930e-03, formula -5.8899930e-03
LIMITS, c_L=c_R=1
charged F, M_F/M_S=300: (flip/cons)/(M_F/m)=3.0000
  flip after doubling M_F / before = 0.5000
charged S, M_F/M_S=300: (flip/cons)/(M_F/m)=1.5001
  flip after doubling M_F / before = 0.5001
Q_F/Q=1/3, M_F=M_S, M_F/m=1000: flip/cons=2.00e-04
kappa near equal masses: charged F -0.33333, charged S 0.33333
EXAMPLE
m=0.1056584 GeV, M_F=1000 GeV, M_F/m=9464.47
M_1=800 GeV, M_2=1200 GeV, g=0.2, theta=0.78540 rad
rho_2=-rho_1=0.02000, log integral=0.399978
radiative mass=0.050658 GeV, fraction of m=0.47945
g for wholly radiative mass=0.28884
g=1: radiative mass=1.26645 GeV, over m=11.986
  bare mass then needed=-1.16079 GeV
charged F: flip S1 -9.86609e-09, S2 8.08210e-09
  cons S1 2.77322e-13, S2 2.01495e-13
  flip/cons S1 -35576.3, S2 40110.7
  sums: flip -1.78399e-09, cons 4.78816e-13, ratio -3725.8
  kappa=-0.333305
  flip, wholly radiative mass: -3.72091e-09
  flip, g=1: -4.45997e-08
charged S: flip S1 5.49329e-09, S2 -3.68034e-09
  cons S1 -3.03090e-13, S2 -1.87364e-13
  flip/cons S1 -18124.3, S2 19642.7
  sums: flip 1.81295e-09, cons -4.90455e-13, ratio -3696.5
  kappa=0.338715
  flip, wholly radiative mass: 3.78131e-09
  flip, g=1: 4.53236e-08
m^2/M_F^2=1.11637e-08
\end{verbatim}
